# Electric field at a conducting corner: sharp, chamfered and rounded

The metal edge of a field plate, gate or guard ring may be drawn as a sharp corner. This problem finds the field near such a corner, then changes the shape of the corner and follows the peak field.

**Setting.** The problem is electrostatic and two-dimensional, and all lengths are long compared with atomic distances. A homogeneous dielectric fills the angle $0<\theta<\beta$, with $0<\beta\le 2\pi$, between two straight faces of one conductor. The metal itself has the angle $2\pi-\beta$. Potentials are measured from that of the conductor, so $\phi=0$ on both faces. The distance from the corner is $r$, and $L$ is the distance to the next feature of the device. There is no space charge, except where part (b) adds it.

## (a) The sharp corner

**Find all solutions of finite field energy near the corner, and the power of $r$ in the leading field.**

**Solution.** Put $\phi=F(r)\Theta(\theta)$ into Laplace's equation

$$\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial\phi}{\partial r}\right)+\frac1{r^2}\frac{\partial^2\phi}{\partial\theta^2}=0 .$$

Multiplication by $r^2/(F\Theta)$ gives

$$\frac{r(rF')'}{F}=-\frac{\Theta''}{\Theta}=\lambda .$$

The first expression depends on $r$ alone and the second on $\theta$ alone, so $\lambda$ is a constant. Multiply $-\Theta''=\lambda\Theta$ by $\Theta$ and integrate by parts. The end terms vanish because $\Theta(0)=\Theta(\beta)=0$, and

$$\int_0^\beta\Theta'^2d\theta=\lambda\int_0^\beta\Theta^2d\theta .$$

Hence $\lambda>0$. The condition at $\theta=0$ selects $\Theta=\sin(\sqrt\lambda\,\theta)$, and the condition at $\theta=\beta$ requires $\sqrt\lambda\,\beta=n\pi$. With

$$\nu=\frac{\pi}{\beta},$$

the allowed values are $\sqrt\lambda=n\nu$, $n=1,2,\dots$ The radial equation $r(rF')'=n^2\nu^2F$ has the solutions $r^{n\nu}$ and $r^{-n\nu}$.

A term $b\,r^{-n\nu}\sin(n\nu\theta)$ has $|\nabla\phi|^2=b^2n^2\nu^2r^{-2n\nu-2}$. Its energy per unit length is proportional to $\int_0 r^{-2n\nu-1}dr$, which diverges. Different $n$ cannot cancel this, since both the sines and their derivatives are orthogonal on $(0,\beta)$. So $b=0$ and

$$\phi=\sum_{n\ge1}A_n r^{n\nu}\sin(n\nu\theta).$$

For the term $n=1$, with $A=A_1$,

$$E_r=-\nu A r^{\nu-1}\sin\nu\theta,\qquad E_\theta=-\nu A r^{\nu-1}\cos\nu\theta .$$

The squares add to a result independent of $\theta$:

$$|E|=K r^{\nu-1},\qquad K=\nu|A|,\qquad \nu-1=\frac{\pi}{\beta}-1 .$$

If $A\ne0$, the field diverges when $\beta>\pi$, which is a convex metal corner. A right-angled metal edge has $\beta=3\pi/2$ and $|E|\propto r^{-1/3}$; a thin sheet has $\beta=2\pi$ and $|E|\propto r^{-1/2}$. At $\beta=\pi$ the surface is flat and the field uniform. For $\beta<\pi$ the field vanishes in the corner.

In one homogeneous dielectric the exponent is fixed by the local angle. If an interface ends at the corner, as for a gate edge on a semiconductor surface, it also depends on the permittivities. For a right-angled edge on a flat surface, continuity of $\phi$ and of the normal displacement gives $\varepsilon_s\cot\nu\pi+\varepsilon_d\cot(\nu\pi/2)=0$, and $\nu-1$ is about $-0.42$ for silicon under SiO$_2$ instead of $-1/3$. The amplitude $K$ is fixed by voltages and distances elsewhere, so it needs a solution of the whole device.

## (b) Symmetry and space charge

**What happens if the surrounding potential is odd about the bisector of the dielectric angle? Does a uniform space charge, as in a depleted layer, change the exponent for $\beta>\pi$?**

**Solution.** Reflection about the bisector sends $\theta$ to $\beta-\theta$, and

$$\sin\left(n\nu(\beta-\theta)\right)=\sin(n\pi-n\nu\theta)=(-1)^{n+1}\sin(n\nu\theta).$$

Odd data therefore contain even $n$ alone. The leading field is then $\propto r^{2\nu-1}$ at most, and $2\nu-1=2\pi/\beta-1\ge0$. There is no divergence, even at a sharp edge.

With charge density $\rho$ and permittivity $\varepsilon$, let $q=\rho/\varepsilon$, so that $\nabla^2\phi=-q$. Try $\phi_p=r^2f(\theta)$. Since $\nabla^2(r^2f)=4f+f''$, the equation is $f''+4f=-q$ with $f(0)=f(\beta)=0$. Its solution is

$$f=-\frac q4\left[1-\frac{\cos(2\theta-\beta)}{\cos\beta}\right],\qquad \cos\beta\neq0 .$$

In the range $\beta>\pi$ the exception is $\beta=3\pi/2$, where the mode $n=3$ also varies as $r^2$. There we take

$$\phi_p=r^2\left[a\ln r\,\sin2\theta+f(\theta)\right].$$

Because $\nabla^2(r^2\ln r\sin2\theta)=4\sin2\theta$, the equation for $f$ becomes $f''+4f=-q-4a\sin2\theta$. Multiply by $\sin2\theta$ and integrate from $0$ to $3\pi/2$. The left side gives zero, and the integrals of $\sin2\theta$ and $\sin^22\theta$ are $1$ and $3\pi/4$. Thus $0=-q-3\pi a$, or $a=-q/(3\pi)$, and $f$ exists.

The remainder $\phi-\phi_p$ obeys Laplace's equation and has the expansion of part (a). The charge adds a field of order $r$, or $r\ln r$, which vanishes at the corner. It can alter $A$, but as long as $A\ne0$ the leading exponent stays $\nu-1$.

## (c) Which changes of shape remove the divergence?

**Let the metal near a convex corner be cut or rounded while the distant faces stay straight. Decide whether the field stays finite for a flat chamfer, for a rounding of bounded curvature, and for a rounding known merely to have a continuous tangent.**

**Solution.** Map the upper half of a complex $t$ plane to the dielectric by an analytic function $z(t)$, with infinity going to infinity. The real axis becomes the metal surface, and the dielectric lies to the left as $t$ increases. A clockwise turn of the surface is then a convex turn of the metal. Let this turn be $\pi\mu(t)\,dt$. The dielectric angle exceeds $\pi$ by the total turn, so

$$\int\mu\,d\tau=\Gamma,\qquad \Gamma=\frac\beta\pi-1=\frac1\nu-1 .$$

The derivative of the map is

$$z'(t)=C e^{i\chi}\exp\int\mu(\tau)\ln(t-\tau)\,d\tau ,$$

with constants $C>0$ and $\chi$. To see this, note that for real $t$ the logarithm has imaginary part $\pi$ if $\tau>t$ and $0$ if $\tau<t$. The phase of $z'$ thus falls by $\pi\mu\,dt$, as required. The difference between $\ln z'$ and the integral has a constant imaginary part on the real axis, so reflection continues it to the whole plane. At large $t$ both grow as $\Gamma\ln t$, so the difference is bounded, and a bounded function analytic in the whole plane is constant.

On the surface

$$|z'|=Ce^{U(t)},\qquad U(t)=\int\mu(\tau)\ln|t-\tau|\,d\tau .$$

The simplest potential that vanishes on the metal is $\phi=B\,\mathrm{Im}\,t$, with $B>0$. It is the imaginary part of $Bt$, so its field is $|d(Bt)/dz|$:

$$E(t)=\frac{B}{|z'|}=\frac BC e^{-U(t)} .$$

Other local potentials replace $B$ by a power series in $t$, which is bounded. The field is therefore finite if $U$ is bounded below.

*Sharp corner.* All the turn sits at one point, $U=\Gamma\ln|t|$. Integration of $|z'|=Ct^\Gamma$ gives $r=C\nu t^{1/\nu}$, since $\Gamma+1=1/\nu$. Then $E\propto t^{-\Gamma}\propto r^{-\Gamma\nu}=r^{\nu-1}$, as in part (a).

*Chamfer.* A symmetric flat cut divides the turn into two points with $\Gamma/2$ each. More generally, $N$ equal corners have $\Gamma'=\Gamma/N$, and each has the exponent

$$\frac1{1+\Gamma'}-1=-\frac{\Gamma}{N+\Gamma} .$$

This is negative for every finite $N$. For a right-angled edge, $\Gamma=1/2$, one chamfer changes the exponent from $-1/3$ to $-1/5$. The divergence is weaker but remains.

*Bounded curvature.* Let the rounding be convex throughout, with curvature $0\le\kappa\le1/R$, so that $\mu\ge0$, and scale $t$ so that the turn lies in $-1<t<1$. An element of surface has length $ds=|z'|dt$ and turns by $\kappa\,ds$. (For a boundary of this smoothness the relation holds by a standard theorem on conformal maps, used here without proof.) Therefore

$$\mu=\frac{\kappa|z'|}{\pi}\le\frac{Ce^{U}}{\pi R} .$$

Within the turning region $|t-\tau|\le2$, so $U\le\Gamma\ln2$ and

$$\mu\le M,\qquad M=\frac{2^\Gamma C}{\pi R} .$$

For a given total $\Gamma$ and a density no larger than $M$, $U(t)$ is lowest when the turn is packed around $t$ with density $M$, out to a distance $w=\Gamma/(2M)$. Hence

$$U(t)\ge2M\int_0^w\ln s\,ds=2Mw(\ln w-1)=\Gamma\left[\ln\frac{\Gamma}{2M}-1\right].$$

Outside the turning region every $|t-\tau|$ exceeds its value at the nearer end, so $U$ is larger there. The field is finite for every $R>0$.

*Continuous tangent alone.* This is not sufficient. Take $\mu=c/(|\tau|\ln^2|\tau|)$ near $\tau=0$, with $c>0$. The turn within $|\tau|<\epsilon$ is $2\pi c/\ln(1/\epsilon)$, which tends to zero, so the tangent is continuous. Yet this part contributes to $U(0)$

$$2c\int_0^{\epsilon}\frac{d\tau}{\tau\ln\tau}=-\infty ,$$

and the field diverges. The turn must be spread well enough to keep $U$ bounded below; bounded curvature is one sufficient condition.

## (d) The peak at a circular rounding

**Replace the corner by a circular arc of radius $R\ll L$, tangent to both faces. Express the peak field by $K$, $R$ and $\nu$. Does it have a limit as $R\to0$?**

**Solution.** Now $\kappa=1/R$ on the whole arc, and the relation between turn and length becomes an equation for $\mu$:

$$\mu(t)=\frac{C}{\pi R}\,e^{U(t)},\qquad -1<t<1 .$$

Integration over the arc gives $R/C=(\pi\Gamma)^{-1}\int_{-1}^1e^{U}dt$. To solve it numerically, divide the interval into short panels of constant $\mu$, integrate the logarithm over each panel analytically, and repeat the cycle "compute $U$, set $\mu\propto e^U$, restore $\int\mu\,dt=\Gamma$", averaging old and new $\mu$, until nothing changes.

The amplitude follows from the region $R\ll r\ll L$. There $t=(r/C\nu)^\nu e^{i\nu\theta}$, if $\theta$ is counted from the face with $t>0$, and

$$\phi=B\,\mathrm{Im}\,t=B(C\nu)^{-\nu}r^\nu\sin\nu\theta .$$

So $K=\nu B(C\nu)^{-\nu}$. The peak surface field is $(B/C)e^{-U_{\min}}$. Dividing it by $KR^{\nu-1}$ gives

$$E_{\rm peak}=gKR^{\nu-1},\qquad g=e^{-U_{\min}}\left(\frac{R}{C\nu}\right)^{1-\nu} .$$

No point inside the dielectric has a higher field: for $t=x+iy$, $|t-\tau|\ge|x-\tau|$, so $|z'|$ is no smaller than at the surface point $x$.

The number $g$ depends on $\beta$ alone. The iteration gives

| $\beta$ | metal angle | $g$ |
|---|---|---|
| 225° | 135° | 1.54 |
| 270° | 90° | 1.75 |
| 315° | 45° | 1.85 |
| 360° | 0° | 1.90 |

The last row is a plate of thickness $2R$ with a semicircular end. In words, the peak is $g$ times the field that the sharp corner would have at distance $R$.

For $\beta>\pi$ there is no finite limit as $R\to0$. Each fixed radius gives a finite field, but the peak grows as $R^{\nu-1}$. For a right-angled edge, halving the peak requires a radius $2^3=8$ times larger.

## (e) A field plate over a grounded plane

**A thick plate at voltage $V$ occupies $x>0$, $y>h$ over a grounded plane $y=0$. Find $K$ at its lower edge. Then take $V=100$ V and $h=500$ nm, find the peak field for several edge radii, and find the least radius that keeps the peak below a chosen allowance $E_a=500$ V/µm.**

**Solution.** Let $t<0$ be the ground, $0<t<1$ the lower face of the plate, $t=1$ its edge and $t>1$ its side wall. Then

$$z'=iC\,\frac{\sqrt{t-1}}{t} .$$

For $t<1$ the root is $i\sqrt{1-t}$. Hence $z'$ is positive on the ground, negative on the lower face and positive imaginary on the side wall, which are the required directions.

Near $t=0$, $z'\approx-C/t$. On a small semicircle $t=\delta e^{ia}$, with $a$ going from $\pi$ to $0$, $z$ changes by $-iC(0-\pi)=i\pi C$. This step is the gap, so $C=h/\pi$.

The potential $\phi=V(1-\arg t/\pi)$ equals $V$ on the plate and $0$ on the ground. Its field is

$$|E|=\frac{V}{\pi|t||z'|}=\frac Vh|t-1|^{-1/2} .$$

It tends to $V/h$ deep under the plate ($t\to0$), as it should. Near the edge put $s=|t-1|$. Then $|z'|\approx(h/\pi)s^{1/2}$, so $r=(2h/3\pi)s^{3/2}$ and

$$|E|=\frac Vh\left(\frac{2h}{3\pi r}\right)^{1/3},\qquad K=\frac Vh\left(\frac{2h}{3\pi}\right)^{1/3} .$$

For a rounded edge of any $R/h$, spread the turn over an interval that starts at $t=1$:

$$z'=\frac{iC}{t}\exp\int\mu(\tau)\ln(t-\tau)\,d\tau,\qquad \int\mu\,d\tau=\frac12 .$$

Near $t=0$ the exponential is $ie^{U(0)}$, and the same semicircle gives $\pi Ce^{U(0)}=h$. Therefore

$$|E|=\frac{V}{\pi|t||z'|}=\frac Vh e^{U(0)-U(t)} .$$

The arc condition is $\mu=|z'|/(\pi R)=Ce^{U}/(\pi Rt)$. It is solved by the same iteration, with the length of the interval adjusted to give the desired $R/h$.

The numbers are $V/h=100\ \text{V}/0.5\ \mu\text{m}=200$ V/µm and $(2h/3\pi)^{1/3}=4.73\ \text{nm}^{1/3}$. At 1 nm from a sharp edge the leading field is $200\times4.73=947$ V/µm, and at 10 nm it is 439 V/µm. For $R=5$ nm the law of part (d) gives

$$E_{\rm peak}=\frac{1.746\times200\times4.734}{5^{1/3}}\ \text{V/µm}=967\ \text{V/µm}.$$

| $R$ (nm) | full solution (V/µm) | law of (d) (V/µm) |
|---|---|---|
| 1 | 1653 | 1653 |
| 5 | 967 | 967 |
| 20 | 611 | 609 |
| 50 | 454 | 449 |

The law is low by 0.34% at 20 nm and by 1.12% at 50 nm, relative to the full solution. A growth of this kind is expected. The first correction to the local field is odd about the middle of the arc and of relative order $(R/h)^{\nu}$, so it affects a smooth central maximum in second order, as $(R/h)^{4/3}$. The next corrections come from the mode $n=3$ and from the small change that the rounding makes in the amplitude of the leading mode. Both are even and of relative order $(R/h)^{2\nu}$, which is the same power. From 20 to 50 nm this predicts a factor $2.5^{4/3}=3.4$; the errors grow by 3.3.

Setting $gKR^{-1/3}\le E_a$ and solving for $R$ gives

$$R\ge\frac{2h}{3\pi}\left(\frac{gV}{hE_a}\right)^3 .$$

Here $2h/3\pi=106$ nm and $gV/(hE_a)=1.746\times200/500=0.698$, so $R\ge36$ nm. The full solution requires 37 nm for the same allowance, which is 5 MV/cm. Within the law, the least radius varies as $V^3/(h^2E_a^3)$: at fixed voltage, doubling the spacing reduces it fourfold. At fixed spacing and doubled voltage the law gives about 290 nm. This is no longer small beside $h$, so the law is unreliable there and the full solution must be used.

The allowance is an input. The peaks at 1 nm and 5 nm, 16.5 and 9.7 MV/cm, lie above and near the breakdown field of SiO$_2$, about 10 MV/cm, so a real oxide would not remain a passive linear dielectric there. Breakdown can also depend on how far the high field extends, which a peak value does not describe. The result further assumes a lower plane that stays an equipotential (a semiconductor that depletes under the plate does not, and this changes $K$), one dielectric around the edge, a plate much thicker than $h$, and a straight edge without roughness. A nanometre radius is already near the limit of a continuous medium with a smooth surface, so the first row of the table shows the trend of the model more than the field of a real edge.
